**Coulomb shadowing of a vibrating second atom**

The program tests P = (q/2) exp(-q/2) K1(q/2), the mean ion flux at the second nucleus of a row relative to its unshadowed value. Here q = Rc²/(2s²), Rc is the shadow-cone radius, s² is the variance per transverse axis of the relative atomic displacement, and K1 is a modified Bessel function. It asserts that integrated trajectories reproduce the landing radius and the cone edge, and that counted ions reproduce the flux outside the cone. It also asserts that two separate integrals agree with the closed form, and that the weak and strong limits hold. A simulation with two independently vibrating atoms gives 0.736 ± 0.005, against 0.7375 from the formula, for 500000 eV protons in silver. A screened Molière force raises this value to 0.84, so screening is a large correction in this example. The output also sizes correlated vibration, larger amplitudes, heating, beam divergence, large-angle kinematics and wave effects.

## Numerical verification

```python
# RESULT UNDER TEST: an ion beam runs along a row of atoms. The first atom
# shadows the second by Coulomb repulsion. The mean flux at the second nucleus,
# relative to the flux with no first atom, is
#     P = (q/2) exp(-q/2) K1(q/2),   q = Rc^2 / (2 s^2),
# Rc = 2 sqrt(Z1 Z2 e^2 d / E) : shadow-cone radius at the second atom
# s^2 : variance per transverse axis of the relative displacement of the atoms
# d : spacing of the atoms, E : ion energy, b : impact parameter on atom 1
# r(b) : distance from the axis at which the ion passes the second atom
# K1 : modified Bessel function. Lengths in angstrom, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import k1

bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]
proton_mass = const.m_p / const.m_e              # in electron masses

# Inputs: protons on silver, rough typical values near room temperature
Z1, Z2 = 1, 47
energy = 5.0e5
spacing = 2.9
sigma = 0.09                                     # one atom, one axis
s = np.sqrt(2.0) * sigma                         # independent atoms
coupling = Z1 * Z2 * hartree * bohr              # Z1 Z2 e^2 in eV angstrom


def cone_radius(E):
    return 2.0 * np.sqrt(coupling * spacing / E)


def closed_form(q):
    return 0.5 * q * np.exp(-0.5 * q) * k1(0.5 * q)


def coulomb_map(radius):
    return lambda b: b + radius**2 / (4.0 * b)


def hit_from_map(landing, width):
    """Gaussian weight of every landing point, summed over a uniform beam."""
    def integrand(b):
        return b / width**2 * np.exp(-landing(b)**2 / (2.0 * width**2))
    return quad(integrand, 1e-6 * width, 12.0 * width,
                epsabs=0.0, epsrel=1e-9, limit=400)[0]


Rc = cone_radius(energy)
q = Rc**2 / (2.0 * s**2)
P = closed_form(q)


# Test: landing radius and cone radius against integrated trajectories
def trajectory_radius(b):
    strength = coupling / (2.0 * energy)         # initial speed set to 1

    def rhs(z, y):
        x, vx, vz = y
        cube = (x * x + z * z)**1.5
        return [vx / vz, strength * x / cube / vz, strength * z / cube / vz]
    path = solve_ivp(rhs, (-200.0, spacing), [b, 0.0, 1.0],
                     method="DOP853", rtol=1e-10, atol=1e-12)
    assert path.success
    return path.y[0, -1]


# The tolerance covers terms of second order in the deflection angle.
map_error = 0.0
for b_test in (0.03, 0.06, 0.12, 0.30):
    exact = trajectory_radius(b_test)
    map_error = max(map_error, abs(coulomb_map(Rc)(b_test) / exact - 1.0))
assert map_error < 2e-3
edge = minimize_scalar(trajectory_radius, bounds=(0.02, 0.2),
                       method="bounded", options={"xatol": 1e-5})
assert abs(edge.fun / Rc - 1.0) < 1e-3
assert abs(edge.x / (Rc / 2.0) - 1.0) < 2e-2     # flat minimum


# Test: flux outside the cone (unit cone radius) by counting ions in rings
def flux_ratio(u):                               # u = r^2, radius 1
    return (2.0 * u - 1.0) / (2.0 * np.sqrt(u * (u - 1.0)))


n_grid = 2_000_000
cell = 8.0 / n_grid
b_squared = (np.arange(n_grid) + 0.5) * cell
landing_squared = coulomb_map(1.0)(np.sqrt(b_squared))**2
assert np.all(landing_squared > 1.0 - 1e-12)
ring_edges = (1.01, 1.2, 1.6, 2.5, 4.0, 6.0)
for low, high in zip(ring_edges[:-1], ring_edges[1:]):
    inside = (landing_squared >= low) & (landing_squared < high)
    counted = np.count_nonzero(inside) * cell
    assert abs(counted - quad(flux_ratio, low, high)[0]) < 1e-4


# Test: closed form against both integrals, over a wide range of q
def hit_from_flux(q_value):                      # r^2 = Rc^2 + w^2, s = 1
    radius2 = 2.0 * q_value

    def integrand(w):
        u = radius2 + w * w
        return (2.0 * u - radius2) / np.sqrt(u) * np.exp(-u / 2.0) / 2.0
    return quad(integrand, 0.0, 12.0, epsabs=0.0, epsrel=1e-9, limit=400)[0]


quadrature_error = 0.0
previous = 1.0
for q_test in (0.05, 0.5, 2.0, 8.0):
    direct = hit_from_map(coulomb_map(np.sqrt(2.0 * q_test)), 1.0)
    for value in (direct, hit_from_flux(q_test)):
        quadrature_error = max(quadrature_error,
                               abs(value / closed_form(q_test) - 1.0))
    assert direct < previous                     # below 1 and falling with q
    previous = direct
assert quadrature_error < 1e-7

# Test: limits of weak and strong shadowing, from the direct integral
q_small, q_large = 1e-3, 40.0
weak = hit_from_map(coulomb_map(np.sqrt(2.0 * q_small)), 1.0)
weak_slope = (1.0 - weak) / q_small
assert abs(weak_slope - 0.5) < 3e-3
strong = hit_from_map(coulomb_map(np.sqrt(2.0 * q_large)), 1.0)
strong_law = (0.5 * np.sqrt(np.pi * q_large) * np.exp(-q_large)
              * (1.0 + 0.75 / q_large))
assert abs(strong / strong_law - 1.0) < 1e-3

# Test: simulation with two independently vibrating atoms and a small target.
# Tolerance: about four standard errors plus the finite target size.
rng = np.random.default_rng(12345)
beam_radius, target_radius = 0.5, 0.03
batches, batch_size = 10, 1_000_000
hits = 0
for _ in range(batches):
    rad = beam_radius * np.sqrt(rng.random(batch_size))
    phi = 2.0 * np.pi * rng.random(batch_size)
    beam = rad * np.exp(1j * phi)                # complex transverse position
    atom1 = sigma * (rng.standard_normal(batch_size)
                     + 1j * rng.standard_normal(batch_size))
    atom2 = sigma * (rng.standard_normal(batch_size)
                     + 1j * rng.standard_normal(batch_size))
    offset = beam - atom1
    arrival = beam + Rc**2 / 4.0 * offset / np.abs(offset)**2
    hits += np.count_nonzero(np.abs(arrival - atom2) < target_radius)
unshadowed = batches * batch_size * (target_radius / beam_radius)**2
P_simulated = hits / unshadowed
P_standard_error = np.sqrt(hits) / unshadowed
assert abs(P_simulated / P - 1.0) < 0.03

# Neglected effect: screening of the nucleus (Moliere potential)
screening_length = (9.0 * np.pi**2 / 128.0)**(1.0 / 3.0) * bohr / Z2**(1 / 3)
weights = np.array([0.35, 0.55, 0.10])
rates = np.array([0.3, 1.2, 6.0]) / screening_length


def screened_angle(b, E=energy):
    return coupling / E * np.sum(weights * rates * k1(rates * b))


def screened_map(E=energy):
    return lambda b: b + spacing * screened_angle(b, E)


for b_test in (0.05, 0.2):                      # angle from force integral
    def transverse_force(t):
        dist = b_test * np.cosh(t)               # path point z = b sinh(t)
        pull = np.sum(weights * np.exp(-rates * dist)
                      * (1.0 / dist**2 + rates / dist))
        return coupling * pull * b_test / dist * b_test * np.cosh(t)
    impulse = 2.0 * quad(transverse_force, 0.0, 12.0, limit=200)[0]
    assert abs(impulse / (2.0 * energy) / screened_angle(b_test) - 1) < 1e-6

P_screened = hit_from_map(screened_map(), s)
assert P < P_screened < 1.0
screened_edge = minimize_scalar(screened_map(), bounds=(0.005, 0.3),
                                method="bounded", options={"xatol": 1e-9})
Rc_screened = screened_edge.fun
P_screened_radius = closed_form(Rc_screened**2 / (2.0 * s**2))


# Test: flux missing inside a wide circle, Coulomb against screened force.
# Both use the kick map r = b + d * angle. For the Coulomb force this map needs
# b << d. The circle is wider than d, so the Coulomb value of 1/2 is a property
# of the map, and the true missing flux at this radius is larger.
def missing_area(landing, b_edge, circle):
    def gap(b):
        return landing(b) - circle
    outer = brentq(gap, b_edge, 1.1 * circle, xtol=1e-14)
    inner = brentq(gap, 1e-7, b_edge, xtol=1e-14)
    return circle**2 - (outer**2 - inner**2)     # in units of pi


circle = 40.0 * screening_length
missing_coulomb = missing_area(coulomb_map(Rc), Rc / 2.0, circle) / Rc**2
missing_screened = missing_area(screened_map(), screened_edge.x,
                                circle) / Rc**2
assert abs(missing_coulomb - 0.5) < 1e-3
assert abs(missing_screened) < 1e-2


# Other neglected effects, each taken alone with the Coulomb cone
def P_for_variance(variance):
    return closed_form(Rc**2 / (2.0 * variance))


correlation = 0.2
surface_factor = 1.2
temperature, hot_temperature = 300.0, 600.0
divergence_degree = 0.05
P_correlated = P_for_variance(s**2 * (1.0 - correlation))
P_surface = P_for_variance(s**2 * surface_factor**2)
P_hot = P_for_variance(s**2 * hot_temperature / temperature)
P_divergent = P_for_variance(
    s**2 + (spacing * np.radians(divergence_degree))**2)


def rutherford_map(b):
    angle = 2.0 * np.arctan(coupling / (2.0 * energy * b))
    if angle > 1.0:                              # never reaches atom 2
        return np.inf
    return b / np.cos(angle) + spacing * np.tan(angle)


P_rutherford = hit_from_map(rutherford_map, s)

speed = np.sqrt(2.0 * energy / hartree / proton_mass)      # atomic units
eta = Z1 * Z2 / speed
path_separation = (spacing / bohr) / (proton_mass * speed * s / bohr) * bohr
phase_remainder = eta * path_separation**3 / (6.0 * (Rc / 2.0)**3)

print("INPUTS (rough typical values: protons on silver)")
print(f"Charges Z1, Z2: {Z1}, {Z2}")
print(f"Ion energy E: {energy:.0f} eV")
print(f"Spacing d: {spacing:.2f} angstrom")
print(f"Amplitude per atom and axis: {sigma:.3f} angstrom")
print(f"Temperature: {temperature:.0f} K")
print("MAIN RESULTS")
print(f"Z1 Z2 e^2: {coupling:.2f} eV angstrom")
print(f"Relative displacement s: {s:.4f} angstrom")
print(f"Cone radius Rc: {Rc:.4f} angstrom = {Rc / 10:.5f} nm")
print(f"Deflection at b = Rc/2: {2 * coupling / energy / Rc:.5f} rad")
print(f"q: {q:.4f} (no unit)")
print(f"K1(q/2): {k1(q / 2):.4f} (no unit)")
print(f"Hitting probability P: {P:.4f} (no unit)")
print(f"Rim model (1+q)exp(-q): {(1 + q) * np.exp(-q):.4f} (no unit)")
print(f"Empty shadow only, exp(-q): {np.exp(-q):.4f} (no unit)")
print("CHECKS")
print(f"Cone radius from trajectories: {edge.fun:.4f} angstrom")
print(f"Largest relative error of r(b): {map_error:.1e}")
print(f"Largest relative quadrature error: {quadrature_error:.1e}")
print(f"Simulated P: {P_simulated:.4f} +- {P_standard_error:.4f}")
print(f"(1-P)/q at q = {q_small:g}: {weak_slope:.4f}")
print(f"P / strong-shadow law at q = {q_large:g}: "
      f"{strong / strong_law:.5f}")
print(f"Missing area/(pi Rc^2), Coulomb kick map: {missing_coulomb:.4f}")
print(f"Missing area/(pi Rc^2), screened: {missing_screened:.4f}")
print("ENERGY SCAN: E in eV, Rc in angstrom, q, P, screened P")
for E_scan in (2.0e5, 5.0e5, 1.0e6, 2.0e6):
    R_scan = cone_radius(E_scan)
    q_scan = R_scan**2 / (2.0 * s**2)
    print(f"{E_scan:8.0f} {R_scan:.4f} {q_scan:.4f} "
          f"{closed_form(q_scan):.4f} "
          f"{hit_from_map(screened_map(E_scan), s):.4f}")
print("NEGLECTED EFFECTS, each alone")
print(f"Screening length: {screening_length:.4f} angstrom")
print(f"Screened cone radius: {Rc_screened:.4f} angstrom")
print(f"P, screened force: {P_screened:.4f}")
print(f"P, closed form with screened radius: {P_screened_radius:.4f}")
print(f"P, vibration correlation {correlation:.1f}: {P_correlated:.4f}")
print(f"P, amplitudes times {surface_factor:.1f}: {P_surface:.4f}")
print(f"P at {hot_temperature:.0f} K: {P_hot:.4f}")
print(f"P change, divergence {divergence_degree:.2f} degree: "
      f"{P_divergent - P:.1e}")
print(f"P change, large-angle kinematics: {P_rutherford - P:.1e}")
print(f"Sommerfeld parameter eta: {eta:.2f} (no unit)")
print(f"Joined path separation: {path_separation:.5f} angstrom")
print(f"Wave phase remainder: {phase_remainder:.1e} rad")
print("all good")
```

Running it gives:

```
INPUTS (rough typical values: protons on silver)
Charges Z1, Z2: 1, 47
Ion energy E: 500000 eV
Spacing d: 2.90 angstrom
Amplitude per atom and axis: 0.090 angstrom
Temperature: 300 K
MAIN RESULTS
Z1 Z2 e^2: 676.78 eV angstrom
Relative displacement s: 0.1273 angstrom
Cone radius Rc: 0.1253 angstrom = 0.01253 nm
Deflection at b = Rc/2: 0.02160 rad
q: 0.4846 (no unit)
K1(q/2): 3.8782 (no unit)
Hitting probability P: 0.7375 (no unit)
Rim model (1+q)exp(-q): 0.9144 (no unit)
Empty shadow only, exp(-q): 0.6159 (no unit)
CHECKS
Cone radius from trajectories: 0.1253 angstrom
Largest relative error of r(b): 6.2e-04
Largest relative quadrature error: 7.8e-16
Simulated P: 0.7361 +- 0.0045
(1-P)/q at q = 0.001: 0.5009
P / strong-shadow law at q = 40: 0.99972
Missing area/(pi Rc^2), Coulomb kick map: 0.5001
Missing area/(pi Rc^2), screened: 0.0000
ENERGY SCAN: E in eV, Rc in angstrom, q, P, screened P
  200000 0.1981 1.2115 0.4251 0.6229
  500000 0.1253 0.4846 0.7375 0.8369
 1000000 0.0886 0.2423 0.8681 0.9196
 2000000 0.0627 0.1212 0.9353 0.9612
NEGLECTED EFFECTS, each alone
Screening length: 0.1298 angstrom
Screened cone radius: 0.1121 angstrom
P, screened force: 0.8369
P, closed form with screened radius: 0.7886
P, vibration correlation 0.2: 0.6763
P, amplitudes times 1.2: 0.8163
P at 600 K: 0.8681
P change, divergence 0.05 degree: 9.9e-05
P change, large-angle kinematics: -8.8e-05
Sommerfeld parameter eta: 10.51 (no unit)
Joined path separation: 0.00147 angstrom
Wave phase remainder: 2.3e-05 rad
all good
```
